\section*{Integrals of motion of the pairing Hamiltonian}

\subsection*{1. Premises and statement}

Consider $L$ single-particle levels $j=1,\dots,L$. Each holds two time-reversed fermion states, labelled $\uparrow$ and $\downarrow$, whose operators obey the canonical anticommutation relations. With $n_{j\sigma}=c^\dagger_{j\sigma}c_{j\sigma}$ and $n_j=n_{j\uparrow}+n_{j\downarrow}$, the reduced BCS Hamiltonian is
\begin{equation}
H=\sum_j\varepsilon_j n_j-g\sum_{j,k}c^\dagger_{j\uparrow}c^\dagger_{j\downarrow}c_{k\downarrow}c_{k\uparrow}.
\label{eq:H}
\end{equation}
The premises are the following.
\begin{itemize}
\item[(P1)] The energies $\varepsilon_j$, measured from the chemical potential, are real and pairwise distinct.
\item[(P2)] The coupling $g$ is real and is the same for all pairs of levels. The double sum includes $j=k$, and $g>0$ means attraction.
\end{itemize}
Pseudospins are taken dimensionless. The symbol $e_{abc}$ is the Levi-Civita tensor; repeated Cartesian indices $a,b,c$ are summed, while sums over levels are written out.

We show that, in terms of the pseudospins $\mathbf s_j$ defined below, the operators
\begin{equation}
R_j=s_j^z-g\sum_{k\ne j}\frac{\mathbf s_j\cdot\mathbf s_k}{\varepsilon_j-\varepsilon_k}
\label{eq:R}
\end{equation}
commute with one another and with $H$. In each sector with a fixed set of singly occupied (blocked) levels, $H$ is a polynomial in the $R_j$, and the $R_j$ of the unblocked levels are linearly independent. We then pass to classical pseudospins and evaluate the $R_j$ for a bulk superconductor.

\subsection*{2. Pseudospin form of the Hamiltonian}

Define
\begin{equation}
s_j^+=c^\dagger_{j\uparrow}c^\dagger_{j\downarrow},\qquad
s_j^-=c_{j\downarrow}c_{j\uparrow},\qquad
s_j^z=\tfrac12(n_j-1),
\end{equation}
and $s_j^\pm=s_j^x\pm is_j^y$. The anticommutation relations give $s_j^+s_j^-=n_{j\uparrow}n_{j\downarrow}$ and $s_j^-s_j^+=(1-n_{j\uparrow})(1-n_{j\downarrow})$. Their difference is $[s_j^+,s_j^-]=n_j-1=2s_j^z$. Since $s_j^\pm$ changes $n_j$ by $\pm2$, we have $[s_j^z,s_j^\pm]=\pm s_j^\pm$. Pseudospins of different levels commute, because each is built from products of two fermion operators of its own level. Altogether,
\begin{equation}
[s_j^a,s_k^b]=i\,\delta_{jk}\,e_{abc}\,s_j^c .
\label{eq:su2}
\end{equation}

The empty and the doubly occupied state of a level form a doublet with $s_j^z=\mp\frac12$ and $\mathbf s_j^2=\frac34$. The two singly occupied states are annihilated by all three components, so that $\mathbf s_j^2=0$ on them; such a level is called blocked.

Let $\mathbf S=\sum_j\mathbf s_j$. Inserting $n_j=2s_j^z+1$ in \eqref{eq:H} and using (P2) to factorise the double sum, we obtain on the whole Fock space
\begin{equation}
H=\sum_j2\varepsilon_js_j^z-g\,S^+S^-+\sum_j\varepsilon_j .
\label{eq:Hspin}
\end{equation}
By \eqref{eq:su2}, each $\mathbf s_j^2$ commutes with every pseudospin component and hence with $H$. The set of blocked levels is therefore conserved, and the Fock space splits into sectors labelled by this set. The particle number is $2S^z+L$.

\subsection*{3. The operators $R_j$ commute}

For $j\ne k$ introduce
\begin{equation}
P_{jk}=\mathbf s_j\cdot\mathbf s_k=P_{kj},\qquad
w_{jk}=\frac1{\varepsilon_j-\varepsilon_k}=-w_{kj},
\end{equation}
where $w_{jk}$ is finite by (P1). With $G_j=\sum_{k\ne j}w_{jk}P_{jk}$, definition \eqref{eq:R} reads $R_j=s_j^z-gG_j$. For $j\ne k$ we expand the commutator in powers of $g$:
\begin{equation}
[R_j,R_k]=[s_j^z,s_k^z]-g\Bigl([s_j^z,G_k]+[G_j,s_k^z]\Bigr)+g^2[G_j,G_k].
\label{eq:expand}
\end{equation}
The first term vanishes by \eqref{eq:su2}. The other two are treated in turn.

\paragraph{Step 1: two-spin identity.}
The product rule for commutators and \eqref{eq:su2} give
\begin{equation}
[s_j^a+s_k^a,P_{jk}]=i\,e_{abc}\bigl(s_j^cs_k^b+s_j^bs_k^c\bigr)=0,
\label{eq:two}
\end{equation}
because the bracket is symmetric in $b$ and $c$ while $e_{abc}$ is antisymmetric.

\paragraph{Step 2: the term of first order in $g$.}
The one term of $G_k$ that contains $\mathbf s_j$ is $w_{kj}P_{jk}$, and the one term of $G_j$ that contains $\mathbf s_k$ is $w_{jk}P_{jk}$. Using the antisymmetry of $w_{jk}$ and then \eqref{eq:two},
\begin{equation}
\begin{aligned}
[s_j^z,G_k]+[G_j,s_k^z]
&=w_{kj}[s_j^z,P_{jk}]-w_{jk}[s_k^z,P_{jk}]\\
&=-w_{jk}[s_j^z+s_k^z,P_{jk}]=0 .
\end{aligned}
\label{eq:first}
\end{equation}

\paragraph{Step 3: three-spin identity.}
Two operators $P$ commute if they have no level in common, and also if they have both levels in common, since they are then equal. If they share one level, then for distinct $j,k,l$
\begin{equation}
[P_{jk},P_{jl}]=[s_j^a,s_j^b]\,s_k^as_l^b=i\,T_{jkl},\qquad
T_{jkl}=\mathbf s_j\cdot(\mathbf s_k\times\mathbf s_l).
\label{eq:three}
\end{equation}
The three factors of $T_{jkl}$ belong to different levels and commute. Like a triple product of ordinary vectors, $T_{jkl}$ is thus unchanged by a cyclic permutation of its labels and changes sign when two of them are exchanged.

\paragraph{Step 4: the term of second order in $g$.}
In the double sum
\begin{equation}
[G_j,G_k]=\sum_{l\ne j}\sum_{m\ne k}w_{jl}w_{km}[P_{jl},P_{km}]
\end{equation}
the two operators share one level in three cases: $m=j$ with $l\ne k$; $l=k$ with $m\ne j$; and $l=m$. In each case call the third level $l$. By \eqref{eq:three} the three contributions are
\begin{equation}
\begin{aligned}
w_{jl}w_{kj}[P_{jl},P_{jk}]&=i\,w_{jl}w_{kj}T_{jlk}=+i\,w_{jk}w_{jl}T_{jkl},\\
w_{jk}w_{kl}[P_{jk},P_{kl}]&=i\,w_{jk}w_{kl}T_{kjl}=-i\,w_{jk}w_{kl}T_{jkl},\\
w_{jl}w_{kl}[P_{jl},P_{kl}]&=i\,w_{jl}w_{kl}T_{ljk}=+i\,w_{jl}w_{kl}T_{jkl}.
\end{aligned}
\end{equation}
Adding them and summing over the third level,
\begin{equation}
[G_j,G_k]=i\sum_{l\ne j,k}\bigl(w_{jk}w_{jl}-w_{jk}w_{kl}+w_{jl}w_{kl}\bigr)T_{jkl}.
\end{equation}
On a common denominator the coefficient of $T_{jkl}$ is
\begin{equation}
\frac{(\varepsilon_k-\varepsilon_l)-(\varepsilon_j-\varepsilon_l)+(\varepsilon_j-\varepsilon_k)}
{(\varepsilon_j-\varepsilon_k)(\varepsilon_j-\varepsilon_l)(\varepsilon_k-\varepsilon_l)}=0 .
\label{eq:second}
\end{equation}

All three terms of \eqref{eq:expand} vanish. For every real $g$, therefore,
\begin{equation}
\boxed{[R_j,R_k]=0\qquad\text{for all } j,k.}
\label{eq:commute}
\end{equation}
The $R_j$ are Hermitian, being real combinations of the Hermitian operators $s_j^z$ and $P_{jk}$. They consequently have a common orthonormal eigenbasis.

\subsection*{4. The Hamiltonian as a function of the $R_j$}

\paragraph{Step 5: the plain sum.}
In $\sum_jG_j$ each unordered pair of levels occurs twice, with total coefficient $w_{jk}+w_{kj}=0$. Hence
\begin{equation}
\sum_jR_j=S^z .
\label{eq:sum0}
\end{equation}

\paragraph{Step 6: the sum weighted with the energies.}
In $\sum_j2\varepsilon_jG_j$ each unordered pair has the total coefficient $2\varepsilon_jw_{jk}+2\varepsilon_kw_{kj}=2$. Since $\mathbf S^2=\sum_j\mathbf s_j^2+2\sum_{j<k}P_{jk}$, it follows that
\begin{equation}
\sum_j2\varepsilon_jR_j=\sum_j2\varepsilon_js_j^z-g\Bigl(\mathbf S^2-\sum_j\mathbf s_j^2\Bigr).
\label{eq:sum1}
\end{equation}

\paragraph{Step 7: elimination of $\mathbf S^2$.}
The total pseudospin obeys $[S^x,S^y]=iS^z$, so that
\begin{equation}
S^+S^-=(S^x)^2+(S^y)^2-i[S^x,S^y]=\mathbf S^2-(S^z)^2+S^z .
\label{eq:SS}
\end{equation}
Insert \eqref{eq:SS} in \eqref{eq:Hspin}, and use \eqref{eq:sum1} to replace $\sum_j2\varepsilon_js_j^z-g\mathbf S^2$. The result is
\begin{equation}
\boxed{H=\sum_j2\varepsilon_jR_j+g\bigl[(S^z)^2-S^z\bigr]+C,}
\label{eq:main}
\end{equation}
with
\begin{equation}
C=\sum_j\varepsilon_j-g\sum_j\mathbf s_j^2 .
\end{equation}
In a sector with $L_u$ unblocked levels, $C$ is the number $\sum_j\varepsilon_j-\frac34gL_u$.

By \eqref{eq:sum0}, the right side of \eqref{eq:main} is a polynomial in the $R_j$ plus the operator $C$, which commutes with all pseudospins. Equation \eqref{eq:commute} then gives
\begin{equation}
[H,R_j]=0\qquad\text{for all } j .
\end{equation}
Each $R_j$ is an integral of motion. A common eigenstate in a given sector, with eigenvalues $r_j$, is an eigenstate of $H$ with energy $\sum_j2\varepsilon_jr_j+g(M^2-M)+C$, where $M=\sum_jr_j$.

\subsection*{5. Counting the integrals}

On a blocked level $R_j=0$, and that level drops out of every other $R_k$. A sector with blocked levels is thus the same problem with fewer levels, and from here on we take all $L$ levels unblocked. The state space has dimension $2^L$.

Each component of a spin $\frac12$ is traceless, and the trace of a product over different levels factorises. This gives $\mathrm{Tr}\,R_j=0$ and $\mathrm{Tr}(s_j^zs_k^z)=2^{L-2}\delta_{jk}$. It also gives $\mathrm{Tr}(P_{jl}s_k^z)=0$, because at least one of the levels $j,l$ differs from $k$ and contributes a single traceless factor. Therefore
\begin{equation}
\mathrm{Tr}(R_js_k^z)=2^{L-2}\,\delta_{jk}.
\end{equation}
Suppose that $\sum_ja_jR_j$ is a multiple of the identity. Multiplying by $s_k^z$ and taking the trace yields $a_k=0$ for each $k$. The $L$ integrals are linearly independent of one another and of the identity. The energy and the particle number are functions of them, by \eqref{eq:main} and \eqref{eq:sum0}.

A rational Gaudin magnet in a field $h$ is defined as a set of spins with the commuting Hamiltonians $G_j+hs_j^z$; the word rational refers to the kernel $1/(\varepsilon_j-\varepsilon_k)$. For $g\ne0$ we have $R_j=-g(G_j+hs_j^z)$ with $h=-1/g$. Under (P1) and (P2), the reduced BCS model is therefore a rational Gaudin magnet with one conserved quantity for each unblocked level.

Steps 1 to 7 used the algebra \eqref{eq:su2} and did not use the length of the spins. If several levels share one energy, \eqref{eq:Hspin} depends on their pseudospins through the sum, which again obeys \eqref{eq:su2}. The construction then applies to these summed spins and supplies one $R_j$ for each distinct energy.

\subsection*{6. Classical pseudospins}

The classical model is defined by a third premise.
\begin{itemize}
\item[(P3)] Each $\mathbf s_j$ is a real vector of length $\frac12$. The Poisson brackets are $\{s_j^a,s_k^b\}=\delta_{jk}e_{abc}s_j^c$, and a function $F$ of the spins evolves by $\hbar\,dF/dt=\{F,H_{\rm cl}\}$, where
\end{itemize}
\begin{equation}
H_{\rm cl}=\sum_j2\varepsilon_js_j^z-g\bigl[(S^x)^2+(S^y)^2\bigr].
\label{eq:Hcl}
\end{equation}

\paragraph{Relation to the quantum model.}
In a product of pure states of the individual doublets, the expectation values $\langle\mathbf s_j\rangle$ are vectors of length $\frac12$, which we identify with the classical spins. Expectation values of products over different levels factorise, so $\langle R_j\rangle$ equals the classical function \eqref{eq:R}. In $S^+S^-$ the terms with $j=k$ have the expectation value $\frac12+s_j^z$, whereas their classical counterpart is $\frac14-(s_j^z)^2$. The difference is $(\frac12+s_j^z)^2$, and thus
\begin{equation}
\langle H\rangle-\sum_j\varepsilon_j=H_{\rm cl}-g\sum_j\bigl(\tfrac12+s_j^z\bigr)^2 .
\label{eq:bound}
\end{equation}
The magnitude of the last term is at most $|g|L$.

\paragraph{Equations of motion.}
From (P3), $\{s_j^a,H_{\rm cl}\}=e_{abc}(\partial H_{\rm cl}/\partial s_j^b)\,s_j^c$, that is,
\begin{equation}
\hbar\frac{d\mathbf s_j}{dt}=\mathbf B_j\times\mathbf s_j,\qquad
\mathbf B_j=2\,(-gS^x,\,-gS^y,\,\varepsilon_j).
\label{eq:eom}
\end{equation}

\paragraph{Conservation.}
Steps 1 to 4 rest on bilinearity, antisymmetry, the product rule and \eqref{eq:su2}. All four carry over when $[\,\cdot\,,\cdot\,]$ is replaced by $i\{\,\cdot\,,\cdot\,\}$, so $\{R_j,R_k\}=0$. Steps 5 and 6 hold unchanged, with $\mathbf s_j^2=\frac14$. In Step 7 the commutator term is absent, because $(S^x)^2+(S^y)^2=\mathbf S^2-(S^z)^2$. Hence
\begin{equation}
H_{\rm cl}=\sum_j2\varepsilon_jR_j+g\,(S^z)^2-\tfrac14gL,
\qquad \frac{dR_j}{dt}=0 .
\label{eq:maincl}
\end{equation}

\paragraph{Functional independence.}
The phase space is a product of $L$ spheres and has dimension $2L$. Away from the poles, use the components $s_k^z$ and the azimuthal angles as coordinates. Consider the configuration with all spins along $+x$. Each $P_{jk}$ is at its maximum there, so its first derivatives vanish, and $\partial R_j/\partial s_k^z=\delta_{jk}$ for any $g$.

The determinant of this Jacobian matrix is a real analytic function on a connected coordinate domain, and it equals 1 at one point. Its zeros therefore form a set of measure zero. The $R_j$ are $L$ functions in involution, independent almost everywhere on a phase space of dimension $2L$: the classical model is integrable in the sense of Liouville.

\subsection*{7. Values of the integrals in the classical ground state}

We add a premise that specifies the spectrum.
\begin{itemize}
\item[(P4)] The coupling is attractive, $L$ is even, and the levels are equally spaced, $\varepsilon_j=[j-\frac12(L+1)]\,\delta$, in a band of half-width $W=L\delta/2$. The bulk limit is $\delta\to0$ at fixed $W$ and fixed $\lambda=g/\delta$.
\end{itemize}

\paragraph{The minimum of $H_{\rm cl}$.}
For $g>0$, the interaction term of \eqref{eq:Hcl} is the minimum of $D^2/g-2\mathbf D\cdot\mathbf S$ over vectors $\mathbf D$ in the $xy$ plane, as completing the square shows. At fixed $\mathbf D$, each spin minimises its energy by pointing opposite to $(-D_x,-D_y,\varepsilon_j)$. What remains is $D^2/g-\sum_j(\varepsilon_j^2+D^2)^{1/2}$, a convex function of $D^2$. Its minimum lies at $D=\Delta$, where the derivative with respect to $D^2$ vanishes:
\begin{equation}
\frac1g=\sum_k\frac1{2E_k},\qquad E_k=\sqrt{\varepsilon_k^2+\Delta^2}.
\label{eq:gap}
\end{equation}
This gap equation has a positive root for sufficiently small $\delta$, since $g\sum_k1/(2|\varepsilon_k|)$ grows without bound as a harmonic sum. Choosing $\mathbf D$ along $x$, we find
\begin{equation}
\mathbf s_j=\frac{(\Delta,\,0,\,-\varepsilon_j)}{2E_j},\qquad
H_{\rm cl}=\frac{\Delta^2}{g}-\sum_jE_j .
\label{eq:ground}
\end{equation}
Here $gS^x=\Delta$ by \eqref{eq:gap}, and $S^z=0$ by the symmetry of the band. Each spin is antiparallel to its field $\mathbf B_j$, so the configuration is stationary under \eqref{eq:eom}.

\paragraph{The integrals at finite $L$.}
From \eqref{eq:ground},
\begin{equation}
P_{jk}=\frac{\Delta^2+\varepsilon_j\varepsilon_k}{4E_jE_k}
=\frac{E_j^2-\varepsilon_j(\varepsilon_j-\varepsilon_k)}{4E_jE_k}.
\end{equation}
Insert this in \eqref{eq:R}, and use $\sum_{k\ne j}1/E_k=2/g-1/E_j$, which follows from \eqref{eq:gap}. The part containing $2/g$ cancels $s_j^z=-\varepsilon_j/(2E_j)$, and there remains
\begin{equation}
R_j=-\frac{g\,\varepsilon_j}{4E_j^2}-\frac{gE_j}{4}\sum_{k\ne j}\frac1{E_k(\varepsilon_j-\varepsilon_k)} .
\label{eq:Rfinite}
\end{equation}

\paragraph{The bulk limit.}
Replacing $\delta\sum_k$ by an integral turns \eqref{eq:gap} into $1=\lambda\,\mathrm{arsinh}(W/\Delta)$, or
\begin{equation}
\Delta=\frac{W}{\sinh\tau},\qquad \tau=\frac1\lambda .
\label{eq:Delta}
\end{equation}
The first term of \eqref{eq:Rfinite} is proportional to $\delta$ and tends to zero. For a fixed energy $\varepsilon=\varepsilon_j$ with $|\varepsilon|<W$, the neighbouring levels lie symmetrically about the omitted one, so the sum tends to a principal value. Put $\varepsilon=\Delta\sinh\theta$ and $\varepsilon_k=\Delta\sinh u$, so that $E=\sqrt{\varepsilon^2+\Delta^2}=\Delta\cosh\theta$ and $d\varepsilon_k/E_k=du$. Then
\begin{equation}
R(\varepsilon)=-\frac\lambda4\,\mathrm{P}\!\int_{-\tau}^{\tau}\frac{\cosh\theta\;du}{\sinh\theta-\sinh u}.
\end{equation}
The integrand equals $\frac12\tanh\frac{\theta+u}{2}+\frac12\coth\frac{\theta-u}{2}$ and has the antiderivative $\ln\bigl|\cosh\frac{\theta+u}{2}\big/\sinh\frac{\theta-u}{2}\bigr|$. The contributions from the two sides of $u=\theta$ cancel in the principal value, and the end points give
\begin{equation}
R(\varepsilon)=-\frac\lambda4\ln\frac{\sinh(\tau+\theta)}{\sinh(\tau-\theta)}
=-\frac\lambda4\ln\frac{WE+\varepsilon E_W}{WE-\varepsilon E_W},
\label{eq:Rbulk}
\end{equation}
where $E_W=\sqrt{W^2+\Delta^2}$. This function is odd in $\varepsilon$, in agreement with \eqref{eq:sum0} and $S^z=0$.

\paragraph{The energy recovered from the integrals.}
Differentiation of \eqref{eq:Rbulk} gives
\begin{equation}
\frac{dR}{d\varepsilon}=-\frac{\lambda WE_W}{2E\,(W^2-\varepsilon^2)} .
\end{equation}
Multiply \eqref{eq:maincl} by $\delta$. The term $\frac14gL\delta=\frac12\lambda W\delta$ tends to zero, and $S^z=0$. Integrate the remaining term by parts, with $\varepsilon^2-W^2$ as the antiderivative of $2\varepsilon$. The boundary term vanishes because $R$ diverges logarithmically at the band edges. Using $\int_{-W}^{W}d\varepsilon/E=2/\lambda$, we obtain
\begin{equation}
\delta\,H_{\rm cl}\to\int_{-W}^{W}2\varepsilon R\,d\varepsilon
=\int_{-W}^{W}(W^2-\varepsilon^2)\frac{dR}{d\varepsilon}\,d\varepsilon=-WE_W .
\label{eq:energy}
\end{equation}
The direct expression \eqref{eq:ground} gives $\Delta^2/\lambda-(WE_W+\Delta^2\tau)=-WE_W$, the same value.

The Fermi sea, $s_j^z=-\frac12\,\mathrm{sgn}\,\varepsilon_j$, has $\delta\,H_{\rm cl}=-\delta\sum_j|\varepsilon_j|=-W^2$. For a sample of volume $V$ with density of states $\nu$ per spin and per volume, $\delta=1/(\nu V)$. The condensation energy per volume is therefore
\begin{equation}
u_c=\nu W(E_W-W).
\label{eq:uc}
\end{equation}

\paragraph{A sudden change of the coupling.}
Let $\lambda$ jump to $\tilde\lambda$ at $t=0$. The spins are continuous in time by \eqref{eq:eom}, so $s_j^z$ and $G_j$ keep their values across the jump. The integrals of the new Hamiltonian then have the values
\begin{equation}
\tilde R(\varepsilon)=s^z+\frac{\tilde\lambda}{\lambda}\bigl[R(\varepsilon)-s^z\bigr],
\qquad s^z=-\frac{\varepsilon}{2E}.
\label{eq:Rnew}
\end{equation}
The new field is $2(-\tilde\lambda\Delta/\lambda,\,0,\,\varepsilon)$, and the $y$ component of \eqref{eq:eom} gives
\begin{equation}
\hbar\,\dot s^y\big|_{t=0^+}=\Bigl(1-\frac{\tilde\lambda}{\lambda}\Bigr)\frac{\varepsilon\Delta}{E}.
\label{eq:rate}
\end{equation}

\subsection*{8. Numerical illustration}

We represent a bulk niobium sample of volume $V=1\ \mathrm{mm^3}$ by a model metal obeying (P1) to (P4). Its assumed parameters are $W=20$~meV, $\lambda=0.3$ and $\nu=50\ \mathrm{eV^{-1}\,nm^{-3}}$, and the coupling is changed suddenly to an assumed value $\tilde\lambda=0.25$. All results below are those of the model and are not material data for niobium.

The level spacing is $\delta=2.00 \times 10^{-20}$~eV. The number of levels, and hence of integrals of motion, is $L=2W\nu V=2.00 \times 10^{18}$. Equation \eqref{eq:Delta} gives $\Delta=1.43$~meV before the change.

Numerical integration of $2\varepsilon R(\varepsilon)$ over the band, with $R$ from \eqref{eq:Rbulk}, gives $-1.00255\,W^2$, to be compared with $-W^2$ for the Fermi sea. The difference corresponds to a condensation energy of $8.17\ \mathrm{kJ/m^3}$, and the closed form \eqref{eq:uc} gives $8.17\ \mathrm{kJ/m^3}$. For the whole sample this is $5.10 \times 10^{13}$~eV. The bound on the last term of \eqref{eq:bound} is $gL=2\lambda W=12$~meV, a fraction $2.35 \times 10^{-16}$ of the condensation energy.

The table lists the initial pseudospin from \eqref{eq:ground}, the ground-state integral from \eqref{eq:Rbulk}, the integral after the change from \eqref{eq:Rnew}, and the initial rate from \eqref{eq:rate}.

\begin{center}
\begin{tabular}{cccccc}
\hline
$\varepsilon$ (meV) & $s^x$ & $s^z$ & $R$ & $\tilde R$ & $\dot s^y$ ($\mathrm{ps^{-1}}$)\\
\hline
$1$ & $0.410$ & $-0.287$ & $-0.098$ & $-0.130$ & $0.207$\\
$2$ & $0.291$ & $-0.407$ & $-0.172$ & $-0.211$ & $0.294$\\
$5$ & $0.137$ & $-0.481$ & $-0.300$ & $-0.330$ & $0.348$\\
$10$ & $0.071$ & $-0.495$ & $-0.418$ & $-0.431$ & $0.358$\\
\hline
\end{tabular}
\end{center}

Under $\varepsilon\to-\varepsilon$ the component $s^x$ is unchanged and the other four quantities change sign. The nonzero rates in the last column show that the pseudospins start to move after the change of coupling. By \eqref{eq:maincl}, each $\tilde R$ keeps its tabulated value for all $t>0$.